# The T-Move Energy Bound in Diffusion Monte Carlo with Nonlocal Pseudopotentials: a program that tests the result

```python
# T-moves. H = K + V_loc + V, V a real symmetric nonlocal kernel, psi a real trial function.
# V+ = elements with psi(x)V(x,x')psi(x') > 0 (sign-violating), V- = the rest (jumps).
# H_eff = K + V_loc + v_sf + V-,  v_sf(x) = sum_x' V+(x',x) psi(x')/psi(x).
# Under test: <phi|H_eff-H|phi> = 1/2 sum psi V+ psi' (f-f')^2 with f = phi/psi;
# E0 <= <phi_eff|H|phi_eff> <= E_eff <= E_VMC; E_LA <= E_eff (LA: all of V localised);
# the mixed estimator and the jump algorithm give E_eff. Units: eV and angstrom (A).
import numpy as np
from numpy.polynomial.legendre import leggauss, legval
from scipy import constants as sc
from scipy.special import eval_legendre, spherical_in
from scipy.spatial.transform import Rotation

HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e20
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
def low(M):
    e, v = np.linalg.eigh(M)
    return e[0], v[:, 0]
def split(V, psi):
    off = V - np.diag(np.diag(V))
    plus = np.where(psi[:, None] * off * psi[None, :] > 0, off, 0.0)
    return plus, off - plus, plus @ psi / psi
def eff(rest, V, psi):
    _, minus, vsf = split(V, psi)
    return rest + np.diag(np.diag(V) + vsf) + minus
def sym(n):
    a = rng.normal(size=(n, n))
    return (a + a.T) / 2

# ---------- random matrices ----------
la_below, ntrial = 0, 300
for _ in range(ntrial):
    psi = rng.choice([-1, 1], 8) * rng.uniform(0.2, 1.0, 8)
    s = np.sign(psi)
    K = -np.abs(sym(8)) * np.outer(s, s)
    V1, V2 = sym(8), sym(8)
    V = V1 + V2
    H, He = K + V, eff(K, V, psi)
    E0, (Ee, ph) = low(H)[0], low(He)
    Ela = low(K + np.diag(V @ psi / psi))[0]
    Esep = low(eff(eff(K, V1, psi), V2, psi))[0]
    assert E0 - 1e-10 <= ph @ H @ ph <= Ee + 1e-10
    assert Ee <= psi @ H @ psi / (psi @ psi) + 1e-10
    assert Ela <= Ee + 1e-10 and Esep >= Ee - 1e-10
    assert abs(np.sum(np.sign(ph * psi))) == 8
    phi = rng.normal(size=8); f = phi / psi
    pair = sum(max(psi[i] * V[i, j] * psi[j], 0) * (f[i] - f[j])**2
               for i in range(8) for j in range(i))
    assert abs(phi @ (He - H) @ phi - pair) < 1e-9 * (1 + pair)
    la_below += Ela < E0
H = sym(8); E0, ph = low(H); eta = rng.normal(size=8)
err = [low(eff(0 * H, H, ph * np.exp(e * eta)))[0] - E0 for e in (0.0, 1e-3, 5e-4)]
assert abs(err[0]) < 1e-10 and abs(err[1] / err[2] - 4) < 0.1
print(f"random 8x8: E_LA < E0 in {la_below} of {ntrial} draws")
print(f"random 8x8: error ratio on halving trial error = {err[1]/err[2]:.3f}")

# ---------- model A: one electron, displaced well, semilocal s and p channels ----------
hw, d, sig, A0, A1 = 5.0, 0.8, 1.2, 6.0, -4.0
ell = np.sqrt(HB2M / hw); kspr = hw / ell**2; beta = d / ell**2
g = lambda r: np.exp(-r**2 / sig**2)
def gauss(a, b, n):
    x, w = leggauss(n)
    return (a + b) / 2 + (b - a) / 2 * x, (b - a) / 2 * w
def t_grid(a0, a1, n):
    cuts = [-1.0, 1.0]
    if abs(3 * a1) > abs(a0):
        cuts.insert(1, -a0 / (3 * a1))
    parts = [gauss(a, b, n) for a, b in zip(cuts[:-1], cuts[1:])]
    return np.concatenate([p[0] for p in parts]), np.concatenate([p[1] for p in parts])
def coeffs(a0, a1, lmax):
    t, w = t_grid(a0, a1, 40); a = a0 + 3 * a1 * t
    P = eval_legendre(np.arange(lmax + 1)[:, None], t)
    return 0.5 * P @ (w * np.maximum(a, 0)), 0.5 * P @ (w * np.minimum(a, 0))
def localised(C, b, r, mu):
    L = np.arange(len(C))
    rad = spherical_in(L[None, :], b * r[:, None]) * (2 * L + 1) * C
    return g(r)[:, None] * (rad @ eval_legendre(L[:, None], mu)) * np.exp(-b * np.outer(r, mu))
def kinetic(h, n, Ls):
    i = np.arange(1, n + 1); D = i[:, None] - i; S = i[:, None] + i
    base = np.where(D == 0, np.pi**2 / 3, 2.0 / np.where(D == 0, 1, D)**2)
    M = np.zeros((len(Ls), n, len(Ls), n))
    for a, L in enumerate(Ls):   # u_L(r) has parity (-1)^(L+1)
        T = (-1.0)**np.abs(D) * (base - (-1)**L * 2.0 / S**2) / h**2
        M[a, :, a, :] = HB2M / 2 * (T + np.diag(L * (L + 1) / (i * h)**2))
    return M.reshape(len(Ls) * n, -1)
def true_H(a0, a1, m=0, h=0.25, n=30, lmax=14):
    Ls = np.arange(m, lmax + 1); r = h * np.arange(1, n + 1)
    c = np.sqrt(((Ls[:-1] + 1.0)**2 - m * m) / ((2 * Ls[:-1] + 1) * (2 * Ls[:-1] + 3)))
    chan = np.diag(a0 * (Ls == 0) + a1 * (Ls == 1))
    return (kinetic(h, n, Ls) + np.kron(np.eye(len(Ls)), np.diag(kspr / 2 * (r**2 + d**2)))
            - np.kron(np.diag(c, 1) + np.diag(c, -1), np.diag(kspr * d * r))
            + np.kron(chan, np.diag(g(r))))
def model_H(a0, a1, b, gamma=0.0, la=False, h=0.25, n=30, lmax=14):
    Ls = np.arange(lmax + 1); r = h * np.arange(1, n + 1); mu, w = leggauss(48)
    Cp, Cm = coeffs(a0, a1, 30)
    Vl = kspr / 2 * (r[:, None]**2 + d**2 - 2 * d * np.outer(r, mu))
    Vl = Vl + localised(Cp + Cm if la else (1 + gamma) * Cp, b, r, mu)
    Pn = np.sqrt(Ls + 0.5)[:, None] * eval_legendre(Ls[:, None], mu)
    M = np.zeros((lmax + 1, n, lmax + 1, n)); j = np.arange(n)
    M[:, j, :, j] = np.einsum('aq,jq,bq->jab', Pn * w, Vl, Pn, optimize=True)
    M = M.reshape((lmax + 1) * n, -1) + kinetic(h, n, Ls)
    if not la:
        M = M + np.kron(np.diag((Cm - gamma * Cp)[:lmax + 1]), np.diag(g(r)))
    return M
def sphere(mu, nt, nchi):   # points mu' around direction mu, weights dOmega'/4pi, kernel
    t, wt = t_grid(A0, A1, nt); chi = 2 * np.pi * (np.arange(nchi) + 0.5) / nchi
    mu = np.atleast_1d(mu)[:, None, None]; t3 = t[None, :, None]
    mup = mu * t3 + np.sqrt(1 - mu**2) * np.sqrt(1 - t3**2) * np.cos(chi)
    return mu, mup, wt[None, :, None] / (2 * nchi), A0 + 3 * A1 * t3

E_bare = low(true_H(0, 0))[0]
assert abs(E_bare - 1.5 * hw) < 1e-7 and abs(low(true_H(0, 0, 1))[0] - 2.5 * hw) < 1e-7
Cp, Cm = coeffs(A0, A1, 30)
assert np.allclose(Cp + Cm, [A0, A1] + [0] * 29, atol=1e-11)
H, He = true_H(A0, A1), model_H(A0, A1, beta)
E0, Em1 = low(H)[0], low(true_H(A0, A1, 1))[0]
ev, vec = np.linalg.eigh(He); Ee, ph = ev[0], vec[:, 0]
Ela = low(model_H(A0, A1, beta, la=True))[0]
r = 0.25 * np.arange(1, 31); Ls = np.arange(15)
psi = (np.sqrt(2 * Ls + 1)[:, None] * spherical_in(Ls[:, None], beta * r[None, :])
       * r * np.exp(-r**2 / (2 * ell**2))).ravel()
Evmc = psi @ H @ psi / (psi @ psi); Emix = ph @ H @ psi / (ph @ psi); Epure = ph @ H @ ph
assert E0 < Em1 and E0 - 1e-9 <= Epure <= Ee <= Evmc
assert Ee - E0 > 1e-4 and Ee - Ela > 1e-5 and abs(Emix - Ee) < 1e-7
assert np.linalg.eigvalsh(He - H)[0] > -1e-9
Efine = low(model_H(A0, A1, beta, h=0.2, n=38, lmax=17))[0]
assert abs(Efine - Ee) < 1e-6
def penalty(v):   # double integral over each sphere, straight from the kernel
    mq, wq = leggauss(36); mu, mup, w, a = sphere(mq, 24, 40); tot = 0.0
    c = v.reshape(15, 30) * np.sqrt(Ls + 0.5)[:, None]
    for j, rj in enumerate(r):
        x, xp = np.exp(beta * rj * mu), np.exp(beta * rj * mup)
        df = legval(mu, c[:, j]) / x - legval(mup, c[:, j]) / xp
        tot += g(rj) * np.sum(wq[:, None, None] * w * np.maximum(a, 0) * x * xp * df**2) / 2
    return tot
pen = penalty(ph)
assert abs(pen - (Ee - Epure)) < 1e-7
assert abs(penalty(vec[:, 1]) - vec[:, 1] @ (He - H) @ vec[:, 1]) < 1e-7
Eg = lambda x: low(model_H(A0, A1, beta, gamma=x))[0]
slope = (Eg(1e-3) - Eg(-1e-3)) / 2e-3; Eg1 = Eg(1.0)
assert abs(slope - pen) < 1e-6 and abs(Eg(-1.0) - E0) < 1e-8 and Eg1 + E0 < 2 * Ee
Esph = low(model_H(A0, A1, 0.0))[0]
assert Esph > E0 and abs(Esph - Ee) > 1e-3
E0a, Eea = low(true_H(-A0, 0))[0], low(model_H(-A0, 0.0, beta))[0]
Elaa = low(model_H(-A0, 0.0, beta, la=True))[0]
assert abs(E0a - Eea) < 1e-8 and Elaa < E0a - 1e-4
r0, m0 = 1.0, 0.5
vs = localised(Cp, beta, np.array([r0]), np.array([m0]))[0, 0]
vm = localised(Cm, beta, np.array([r0]), np.array([m0]))[0, 0]
mu, mup, w, a = sphere(m0, 24, 40)
assert abs(vs - g(r0) * np.sum(w * np.maximum(a, 0) * np.exp(beta * r0 * (mup - mu)))) < 1e-9
R = Rotation.from_quat(rng.normal(size=(40000, 4))).as_matrix()
pts = np.concatenate([R, -R], axis=2)
tk = np.sqrt(1 - m0**2) * pts[:, 0] + m0 * pts[:, 2]
sample = np.maximum(g(r0) * (A0 + 3 * A1 * tk) * np.exp(beta * r0 * (pts[:, 2] - m0)), 0).mean(1)
se = sample.std() / np.sqrt(len(sample))
assert abs(sample.mean() - vs) < 5 * se
mn, node = 0.3, {}   # trial angular factor mu - mn, distance dl from its node
for dl in (1e-3, -1e-3, 1e-4, -1e-4):
    mu, mup, w, a = sphere(mn + dl, 100, 400); vt = g(r0) * a * (mup - mn) / dl
    node[dl] = (abs(dl) * np.sum(w * np.maximum(vt, 0)), dl * np.sum(w * vt))
    assert abs(node[dl][1] - g(r0) * (A1 * (mn + dl) - A0 * mn)) < 1e-9
for sg in (1, -1):
    assert node[sg * 1e-4][0] > 0.05 and abs(node[sg * 1e-3][0] / node[sg * 1e-4][0] - 1) < 0.02
print(f"hbar^2/m = {HB2M:.4f} eV A^2; hartree = {HARTREE:.4f} eV")
print(f"A: hw = {hw} eV, d = {d} A, sigma = {sig} A, A0 = {A0} eV, A1 = {A1} eV")
print(f"A: l = {ell:.4f} A, k = {kspr:.4f} eV/A^2, beta = {beta:.4f} 1/A, t0 = {-A0/(3*A1):.3f}")
print("A: grid h = 0.25 A, 30 points, L <= 14")
print("A: C+_L, L=0..3 =", np.round(Cp[:4], 4), "eV")
print("A: C-_L, L=0..3 =", np.round(Cm[:4], 4), "eV")
for name, val in [("bare well", E_bare), ("E0 (m=0)", E0), ("lowest m=1", Em1), ("E_LA", Ela),
                  ("<phi_eff|H|phi_eff>", Epure), ("E_eff", Ee), ("mixed estimator", Emix),
                  ("E_eff finer grid", Efine), ("E_VMC", Evmc), ("penalty integral", pen),
                  ("dE/dgamma", slope), ("E(gamma=1)", Eg1), ("E_eff, beta=0", Esph)]:
    print(f"A: {name} = {val:.6f} eV")
print(f"A: E0 = {E0/HARTREE:.6f} Ha, E_eff = {Ee/HARTREE:.6f} Ha")
print(f"A: E_eff-E0 = {Ee-E0:.6f}, <H>-E0 = {Epure-E0:.6f}, E_LA-E0 = {Ela-E0:.6f} eV")
print(f"A attractive (A0 = {-A0} eV, A1 = 0): E0 = {E0a:.6f}, E_eff = {Eea:.6f} eV")
print(f"A attractive: E_LA = {Elaa:.6f} eV, E_LA-E0 = {Elaa-E0a:.6f} eV")
print(f"A at r = {r0} A, mu = {m0}: g = {g(r0):.4f}, v_sf = {vs:.4f} eV, R = {-vm:.4f} eV")
print(f"A rotated 6-point rule: {sample.mean():.4f} +- {se:.4f} eV, spread {sample.std():.4f} eV")
print(f"node mu={mn}, |delta|=1e-4: delta*v_LA = {node[1e-4][1]:.4f}, {node[-1e-4][1]:.4f} eV")
print(f"node: |delta|*v_sf = {node[1e-4][0]:.4f} (above), {node[-1e-4][0]:.4f} (below) eV")

# ---------- model B: two spinless fermions on a line, even/odd projectors ----------
N, h, Ae, Ao, U, b = 16, 0.5, 4.0, -2.0, 4.0, 1.4
x = h * (np.arange(N) - (N - 1) / 2); I = np.eye(N); J = I[::-1]; hop = HB2M / (2 * h * h)
K1 = hop * (2 * I - np.eye(N, k=1) - np.eye(N, k=-1))
N1 = np.diag(g(x)) @ (Ae * (I + J) / 2 + Ao * (I - J) / 2)
x1, x2 = np.repeat(x, N), np.tile(x, N)
Vl = kspr / 2 * ((x1 - d)**2 + (x2 - d)**2) + U / np.sqrt(1 + (x1 - x2)**2)
Kf = np.kron(K1, I) + np.kron(I, K1) + np.diag(Vl); Vf = np.kron(N1, I) + np.kron(I, N1)
B = np.array([np.kron(I[i], I[j]) - np.kron(I[j], I[i]) for i in range(N) for j in range(i)]).T
B = B / np.sqrt(2)
Eall, EF = low(Kf + Vf)[0], low(B.T @ (Kf + Vf) @ B)[0]
keep = np.where(x1 != x2)[0]; K, V = Kf[np.ix_(keep, keep)], Vf[np.ix_(keep, keep)]
psi = ((x1 - x2) * np.exp(-((x1 - d)**2 + (x2 - d)**2) / (2 * b * b)))[keep]
assert not split(K, psi)[0].any()
H = K + V; Ee, ph = low(eff(K, V, psi)); ph = ph * np.sign(ph @ psi)
EL = H @ psi / psi; Evmc = psi @ H @ psi / (psi @ psi); Epure = ph @ H @ ph
Ela = low(K + np.diag(V @ psi / psi))[0]
full = np.zeros(N * N); full[keep] = ph; full = full.reshape(N, N)
assert np.all(ph * psi > 0) and np.abs(full + full.T).max() < 1e-8
assert Eall < EF - 0.1 and EF - 1e-9 <= Epure <= Ee <= Evmc
assert Ee - EF > 1e-3 and Ee - Ela > 1e-3
kr = -psi[:, None] * (K - np.diag(np.diag(K))) / psi
jr = -psi[:, None] * split(V, psi)[1] / psi
def step(tau):
    P = tau * kr + np.diag(1 - tau * kr.sum(0))
    T = (np.eye(len(psi)) + tau * jr) / (1 + tau * jr.sum(0))
    assert P.min() >= 0 and T.min() >= 0
    wt = np.exp(-tau * (EL - Evmc))
    e, v = np.linalg.eig(T @ (wt[:, None] * P)); rho = v[:, np.argmax(e.real)].real
    rho = rho / rho.sum()
    return P, T, wt, rho, EL @ rho
Ea, Eb = step(2e-4)[4], step(1e-4)[4]
assert abs(2 * Eb - Ea - Ee) < 1e-4
tau, Wk = 0.004, 4000
P, T, wt, rho, Etau = step(tau)
def tables(M, m):
    o = np.argsort(-M.T, axis=1)[:, :m]; c = np.cumsum(np.take_along_axis(M.T, o, 1), 1)
    assert np.allclose(c[:, -1], 1)
    return o, c[:, :-1]
def move(s, tab):
    return tab[0][s, (rng.random(len(s))[:, None] > tab[1][s]).sum(1)]
tP, tT = tables(P, 5), tables(T, 3)
s = rng.choice(len(psi), Wk, p=psi**2 / (psi @ psi)); trace = []; jumps = 0
for it in range(6000):
    s = move(s, tP); w = wt[s]; new = move(s, tT); jumps += np.count_nonzero(new != s); s = new
    trace.append(w @ EL[s] / w.sum())
    pick = np.searchsorted(np.cumsum(w) / w.sum(), (np.arange(Wk) + rng.random()) / Wk)
    s = s[np.minimum(pick, Wk - 1)]
blocks = np.array(trace[600:]).reshape(18, 300).mean(1)
Emc, smc = blocks.mean(), blocks.std(ddof=1) / np.sqrt(18)
assert abs(Emc - Etau) < 5 * smc and Evmc - Emc > 5 * smc
print(f"B: N = {N}, h = {h} A, hop = {hop:.4f} eV, A_even = {Ae} eV, A_odd = {Ao} eV")
print(f"B: repulsion {U} eV/sqrt(1+x12^2/A^2), trial width b = {b} A; hw, d, sigma as in A")
for name, val in [("unrestricted lowest", Eall), ("E0 fermionic", EF), ("E_LA", Ela),
                  ("<phi_eff|H|phi_eff>", Epure), ("E_eff", Ee), ("E_VMC", Evmc),
                  ("E_eff-E0", Ee - EF), ("step matrix tau=2e-4/eV", Ea),
                  ("step matrix tau=1e-4/eV", Eb), ("extrapolated tau=0", 2 * Eb - Ea),
                  (f"step matrix tau={tau}/eV", Etau)]:
    print(f"B: {name} = {val:.5f} eV")
print(f"B: E0 = {EF/HARTREE:.6f} Ha, E_eff = {Ee/HARTREE:.6f} Ha")
print(f"B: {Wk} walkers, 5400 steps after 600: E = {Emc:.4f} +- {smc:.4f} eV")
print(f"B: T-move fraction per step = {jumps/(6000*Wk):.5f}")
print("checks complete")
```

Printed output:

```
random 8x8: E_LA < E0 in 194 of 300 draws
random 8x8: error ratio on halving trial error = 3.998
hbar^2/m = 7.6200 eV A^2; hartree = 27.2114 eV
A: hw = 5.0 eV, d = 0.8 A, sigma = 1.2 A, A0 = 6.0 eV, A1 = -4.0 eV
A: l = 1.2345 A, k = 3.2809 eV/A^2, beta = 0.5249 1/A, t0 = 0.500
A: grid h = 0.25 A, 30 points, L <= 14
A: C+_L, L=0..3 = [ 6.75   -3.375   0.4219  0.2109] eV
A: C-_L, L=0..3 = [-0.75   -0.625  -0.4219 -0.2109] eV
A: bare well = 7.500000 eV
A: E0 (m=0) = 8.509313 eV
A: lowest m=1 = 11.974982 eV
A: E_LA = 8.576874 eV
A: <phi_eff|H|phi_eff> = 8.534238 eV
A: E_eff = 8.577434 eV
A: mixed estimator = 8.577434 eV
A: E_eff finer grid = 8.577434 eV
A: E_VMC = 8.880346 eV
A: penalty integral = 0.043197 eV
A: dE/dgamma = 0.043197 eV
A: E(gamma=1) = 8.609133 eV
A: E_eff, beta=0 = 8.911608 eV
A: E0 = 0.312711 Ha, E_eff = 0.315215 Ha
A: E_eff-E0 = 0.068122, <H>-E0 = 0.024925, E_LA-E0 = 0.067561 eV
A attractive (A0 = -6.0 eV, A1 = 0): E0 = 5.712829, E_eff = 5.712829 eV
A attractive: E_LA = 5.683174 eV, E_LA-E0 = -0.029655 eV
A at r = 1.0 A, mu = 0.5: g = 0.4994, v_sf = 2.3613 eV, R = 0.3640 eV
A rotated 6-point rule: 2.3614 +- 0.0004 eV, spread 0.0850 eV
node mu=0.3, |delta|=1e-4: delta*v_LA = -1.4983, -1.4979 eV
node: |delta|*v_sf = 0.3134 (above), 1.8114 (below) eV
B: N = 16, h = 0.5 A, hop = 15.2399 eV, A_even = 4.0 eV, A_odd = -2.0 eV
B: repulsion 4.0 eV/sqrt(1+x12^2/A^2), trial width b = 1.4 A; hw, d, sigma as in A
B: unrestricted lowest = 10.78649 eV
B: E0 fermionic = 14.48070 eV
B: E_LA = 14.49086 eV
B: <phi_eff|H|phi_eff> = 14.48547 eV
B: E_eff = 14.49424 eV
B: E_VMC = 14.79375 eV
B: E_eff-E0 = 0.01354 eV
B: step matrix tau=2e-4/eV = 14.49416 eV
B: step matrix tau=1e-4/eV = 14.49420 eV
B: extrapolated tau=0 = 14.49424 eV
B: step matrix tau=0.004/eV = 14.49259 eV
B: E0 = 0.532156 Ha, E_eff = 0.532654 Ha
B: 4000 walkers, 5400 steps after 600: E = 14.4964 +- 0.0030 eV
B: T-move fraction per step = 0.00092
checks complete
```
